# How wide is a single trap in a capture-emission time map?: verification in Python

```python
"""
Result under test: a two-state trap with constant rates at each bias gives,
in the map G = -d2(shift)/(dlog10 ts dlog10 tr), one peak whose full width at
half maximum is (x2-x1)/ln(10) = 1.06 decades along each time axis.
ts, tr   : stress time and recovery time
x1, x2   : the two roots of x*exp(-x) = 1/(2e)
tau_S/R  : relaxation time of the occupancy at stress / recovery bias
p_S, p_R : steady occupancy at stress / recovery bias
The map is computed from matrix exponentials of the rate equations.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

LN10 = np.log(10.0)

# ---- example: small pMOSFET, rough typical values ----
cap_S, emi_S = 0.020, 0.5      # s, capture and emission time at stress
cap_R, emi_R = 50.0, 1.0       # s, the same at recovery
width_nm, length_nm, oxide_nm, depth_nm = 100.0, 50.0, 2.2, 0.5
eps_rel, oxide_volt, temp = 3.9, 1.5, 398.0


def rate_matrix(capture_time, emission_time):
    """Generator for the column vector (neutral, charged)."""
    c, e = 1 / capture_time, 1 / emission_time
    return np.array([[-c, e], [c, -e]])


M_S, M_R = rate_matrix(cap_S, emi_S), rate_matrix(cap_R, emi_R)
start = expm(M_R * 1e3) @ np.array([1.0, 0.0])   # fully relaxed trap

# ---- derived formulas ----
tau_S = 1 / (1 / cap_S + 1 / emi_S)
tau_R = 1 / (1 / cap_R + 1 / emi_R)
p_S = emi_S / (cap_S + emi_S)
p_R = emi_R / (cap_R + emi_R)
amplitude = p_S - p_R
x1 = -lambertw(-0.5 / np.e, 0).real
x2 = -lambertw(-0.5 / np.e, -1).real
width = (x2 - x1) / LN10


def h(x):
    return x * np.exp(-x)


# ---- map from its definition ----
def numeric_map(log_ts, log_tr, step=1e-3, delay=0.0):
    """Mixed central difference of the occupancy, per square decade."""
    after_stress = [expm(M_S * 10 ** (log_ts + s * step / 2)) @ start
                    for s in (-1, 1)]
    recover = [expm(M_R * (10 ** (log_tr + s * step / 2) + delay))
               for s in (-1, 1)]
    p = [[(r @ v)[1] for r in recover] for v in after_stress]
    return -(p[1][1] - p[1][0] - p[0][1] + p[0][0]) / step ** 2


def half_points(curve, guess):
    """log10 positions of lower half point, maximum, upper half point."""
    best = minimize_scalar(lambda u: -curve(u), method="bounded",
                           bounds=(guess - 1, guess + 1),
                           options={"xatol": 1e-7})
    top, level = best.x, -best.fun / 2
    low = brentq(lambda u: curve(u) - level, guess - 3, top)
    high = brentq(lambda u: curve(u) - level, top, guess + 1.2)
    return low, top, high


uS, uR = np.log10(tau_S), np.log10(tau_R)

# Map values against the product formula, on and off the peak
for a in (0.05, 0.4, 1.0, 3.0):
    for b in (0.1, 1.0, 2.5):
        found = numeric_map(np.log10(a * tau_S), np.log10(b * tau_R))
        assert abs(found - amplitude * LN10 ** 2 * h(a) * h(b)) < 1e-5

# Cuts along both axes, through the peak and away from it
cut_widths = {"stress": [], "recovery": []}
for other in (0.1, 1.0, 3.0):
    shift = np.log10(other)
    cuts = {"stress": (lambda u: numeric_map(u, uR + shift), uS, tau_S),
            "recovery": (lambda u: numeric_map(uS + shift, u), uR, tau_R)}
    for axis, (curve, guess, tau) in cuts.items():
        low, top, high = half_points(curve, guess)
        assert abs(top - np.log10(tau)) < 1e-3
        assert abs(low - np.log10(x1 * tau)) < 1e-4
        assert abs(high - np.log10(x2 * tau)) < 1e-4
        assert abs(high - low - width) < 1e-4
        cut_widths[axis].append(high - low)

# A delay before the recovery clock starts lowers the peak, same width
long_delay = 0.5 * tau_R
low, top, high = half_points(
    lambda u: numeric_map(uS, u, delay=long_delay), uR)
assert abs(high - low - width) < 1e-4
ratio = numeric_map(uS, uR, delay=long_delay) / numeric_map(uS, uR)
assert abs(ratio - np.exp(-0.5)) < 1e-5

# Whole two-dimensional peak: contour extent, height and volume
du = 0.01
grid = np.arange(-4, 1.5 + du / 2, du)
vectors = np.array([expm(M_S * tau_S * 10 ** u) @ start for u in grid])
rows = np.array([expm(M_R * tau_R * 10 ** u)[1] for u in grid])
occupancy = vectors @ rows.T
density = -np.diff(np.diff(occupancy, axis=0), axis=1) / du ** 2
inside = density >= density.max() / 2
extent_S = inside.any(axis=1).sum() * du
extent_R = inside.any(axis=0).sum() * du
volume = density.sum() * du ** 2
height = amplitude * LN10 ** 2 / np.e ** 2
assert abs(extent_S - width) < 2 * du      # grid resolution
assert abs(extent_R - width) < 2 * du
assert abs(density.max() / height - 1) < 1e-3
assert abs(volume / amplitude - 1) < 1e-3  # cut-off tails of the grid

# Hand iterations for the two roots
lower_steps, upper_steps = [0.25], [2.5]
for _ in range(5):
    lower_steps.append(np.exp(lower_steps[-1]) / (2 * np.e))
    upper_steps.append(1 + np.log(2) + np.log(upper_steps[-1]))
assert abs(lower_steps[-1] - x1) < 1e-3
assert abs(upper_steps[-1] - x2) < 5e-3

# ---- effects outside the ideal statement ----
# Finite spacing of the times in each difference, whose centre moves
# continuously along the axis
step_widths = {}
for step in (0.2, 0.5, 1.0):
    low, top, high = half_points(
        lambda u: numeric_map(u, uR, step=step), uS)
    step_widths[step] = high - low
assert width < step_widths[0.2] < step_widths[0.5] < step_widths[1.0]


# Capture through a neutral intermediate state that does not shift the
# threshold: two irreversible steps in sequence. If the intermediate already
# carries the charge, the width stays at 1.06 decades.
def two_step_width(rate_ratio):
    gen = np.array([[-1.0, 0, 0], [1.0, -rate_ratio, 0],
                    [0, rate_ratio, 0]])
    d = 1e-3

    def curve(u):
        return (expm(gen * 10 ** (u + d))[2, 0]
                - expm(gen * 10 ** (u - d))[2, 0]) / (2 * d)
    low, top, high = half_points(curve, 0.2)
    return high - low


two_equal, two_ten = two_step_width(1.0), two_step_width(10.0)
assert two_equal < two_ten < width

# Drift of the time constants with temperature and field, the other traps
# taken as a uniform sheet of charge
barrier = 0.6                  # eV, rough activation energy
kT = const.k * temp / const.e
kT_warm = const.k * (temp + 1) / const.e
temp_shift = (barrier / kT - barrier / kT_warm) / LN10
other_traps_mV, field_slope = 5.0, 1.0   # mV; decades per MV/cm, rough
field_drift = other_traps_mV * 1e-3 / (oxide_nm * 1e-7) * 1e-6
field_shift = field_drift * field_slope
smear = np.hypot(temp_shift, field_shift)
nodes, weights = np.polynomial.hermite_e.hermegauss(21)
low, top, high = half_points(
    lambda u: np.sum(weights * h(10 ** (u - smear * nodes))), 0.0)
smeared_width = high - low
assert smeared_width > width

# Random scatter of one map cell, half a decade wide on each axis
edge = 10 ** 0.25
between = expm(M_R * tau_R * (edge - 1 / edge))
leave, gain = between[0, 1], between[1, 0]
means, variances = [], []
for ts in (tau_S / edge, tau_S * edge):
    p = (expm(M_R * tau_R / edge) @ expm(M_S * ts) @ start)[1]
    mean = p * leave - (1 - p) * gain
    means.append(mean)
    variances.append(p * leave + (1 - p) * gain - mean ** 2)
cell_signal, cell_variance = means[1] - means[0], sum(variances)

rng = np.random.default_rng(7)


def jump(charged, duration, capture_time, emission_time):
    """Random capture and emission events during one bias phase."""
    charged = charged.copy()
    left = np.full(charged.size, duration)
    active = np.arange(charged.size)
    while active.size:
        mean_wait = np.where(charged[active], emission_time, capture_time)
        wait = rng.exponential(mean_wait)
        happens = wait < left[active]
        left[active] -= wait
        active = active[happens]
        charged[active] = ~charged[active]
    return charged


traces = 200000
sim_means, sim_variances = [], []
for ts in (tau_S / edge, tau_S * edge):
    state = rng.random(traces) < start[1]
    state = jump(state, ts, cap_S, emi_S)
    early = jump(state, tau_R / edge, cap_R, emi_R)
    late = jump(early, tau_R * (edge - 1 / edge), cap_R, emi_R)
    drop = early.astype(float) - late.astype(float)
    sim_means.append(drop.mean())
    sim_variances.append(drop.var())
sim_signal = sim_means[1] - sim_means[0]
assert abs(sim_signal - cell_signal) < 5 * np.sqrt(cell_variance / traces)
assert abs(sum(sim_variances) / cell_variance - 1) < 0.03

noise_100 = np.sqrt(cell_variance / 100) / cell_signal
repeats = int(np.ceil(cell_variance / (0.1 * cell_signal) ** 2))
stress_times = 10 ** np.arange(-4, 0.1, 0.5)
rest = 10.0                    # s, recovery recorded after each stress
hours = repeats * (stress_times.size * rest + stress_times.sum()) / 3600
stress_minutes = repeats * stress_times.sum() / 60
memory = np.exp(-rest / tau_R)
delay_loss = 1 - np.exp(-1e-3 / tau_R)

# Step height, field, leakage
area = width_nm * length_nm * 1e-18
cap_ox = eps_rel * const.epsilon_0 * area / (oxide_nm * 1e-9)
sheet_mV = const.e / cap_ox * 1e3
eta = sheet_mV * (1 - depth_nm / oxide_nm)
field = oxide_volt / (oxide_nm * 1e-7) * 1e-6
leak_density, gate_ohm = 1.0, 1e4        # A/cm2, high estimate; ohm, rough
leak_uV = leak_density * area * 1e4 * gate_ohm * 1e6

print(f"lower root x1 = {x1:.5f}, upper root x2 = {x2:.5f}")
print("lower iterates:", " ".join(f"{v:.4f}" for v in lower_steps))
print("upper iterates:", " ".join(f"{v:.4f}" for v in upper_steps))
print(f"ratio x2/x1 = {x2 / x1:.3f}")
print(f"width from formula = {width:.4f} decades")
print(f"short-time side = {-np.log10(x1):.4f} decades")
print(f"long-time side = {np.log10(x2):.4f} decades")
for axis, values in cut_widths.items():
    print(f"{axis} cuts, other time 0.1, 1, 3 tau:",
          " ".join(f"{v:.4f}" for v in values), "decades")
print(f"contour extent, stress = {extent_S:.2f} decades")
print(f"contour extent, recovery = {extent_R:.2f} decades")
print(f"stress: capture {cap_S * 1e3:.0f} ms, emission {emi_S * 1e3:.0f} ms")
print(f"recovery: capture {cap_R:.0f} s, emission {emi_R:.0f} s")
print(f"tau_S = {tau_S * 1e3:.2f} ms, tau_R = {tau_R:.4f} s")
print(f"p_S = {p_S:.4f}, p_R = {p_R:.4f}, difference = {amplitude:.4f}")
print(f"half height, stress: {x1 * tau_S * 1e3:.2f} to "
      f"{x2 * tau_S * 1e3:.2f} ms")
print(f"half height, recovery: {x1 * tau_R:.3f} to {x2 * tau_R:.3f} s")
print(f"gate {width_nm:.0f} nm x {length_nm:.0f} nm, oxide {oxide_nm} nm, "
      f"trap depth {depth_nm} nm")
print(f"relative permittivity {eps_rel}, temperature {temp:.0f} K")
print(f"step, charge at channel = {sheet_mV:.3f} mV")
print(f"step height eta = {eta:.3f} mV")
print(f"peak height = {eta * height:.3f} mV per square decade")
print(f"peak volume = {eta * amplitude:.3f} mV")
print(f"numerical volume / formula = {volume / amplitude:.5f}")
for step, value in step_widths.items():
    print(f"width with {step} decade time steps = {value:.3f} decades")
print(f"width, two equal steps via neutral state = {two_equal:.3f} decades")
print(f"width, steps 1:10 in rate via neutral state = {two_ten:.3f} decades")
print(f"activation energy = {barrier} eV")
print(f"shift of log10 tau for 1 K = {temp_shift:.4f} decades")
print(f"other traps {other_traps_mV:.0f} mV: field {field_drift:.4f} MV/cm")
print(f"field slope = {field_slope:.0f} decade per MV/cm")
print(f"shift of log10 tau from field = {field_shift:.4f} decades")
print(f"combined rms smear = {smear:.4f} decades")
print(f"width with this smear = {smeared_width:.4f} decades")
print(f"peak loss by 1 ms delay = {delay_loss * 100:.3f} %")
print(f"memory after {rest:.0f} s rest = {memory:.1e}")
print(f"cell signal, half-decade steps = {cell_signal:.4f}")
print(f"simulated cell signal = {sim_signal:.4f}")
print(f"cell variance for one repeat = {cell_variance:.4f}")
print(f"simulated cell variance = {sum(sim_variances):.4f}")
print(f"relative noise, 100 repeats = {noise_100 * 100:.0f} %")
print(f"repeats for 10 % noise = {repeats}")
print(f"stress times in the series = {stress_times.size}, "
      f"{stress_times[0] * 1e3:.1f} to {stress_times[-1] * 1e3:.0f} ms")
print(f"duration of that series = {hours:.1f} h")
print(f"accumulated stress = {stress_minutes:.0f} min")
print(f"oxide voltage {oxide_volt} V, field {field:.2f} MV/cm")
print(f"field / rough breakdown field of 12 MV/cm = {field / 12:.2f}")
print(f"leakage {leak_density:.0f} A/cm2 through {gate_ohm:.0f} ohm: "
      f"{leak_uV:.2f} uV")
print(f"steps above 3 x mean, exponential law = {np.exp(-3) * 100:.1f} %")
print("no test failed")
```

Output:

```
lower root x1 = 0.23196, upper root x2 = 2.67835
lower iterates: 0.2500 0.2362 0.2329 0.2322 0.2320 0.2320
upper iterates: 2.5000 2.6094 2.6523 2.6686 2.6747 2.6770
ratio x2/x1 = 11.547
width from formula = 1.0625 decades
short-time side = 0.6346 decades
long-time side = 0.4279 decades
stress cuts, other time 0.1, 1, 3 tau: 1.0625 1.0625 1.0625 decades
recovery cuts, other time 0.1, 1, 3 tau: 1.0625 1.0625 1.0625 decades
contour extent, stress = 1.06 decades
contour extent, recovery = 1.06 decades
stress: capture 20 ms, emission 500 ms
recovery: capture 50 s, emission 1 s
tau_S = 19.23 ms, tau_R = 0.9804 s
p_S = 0.9615, p_R = 0.0196, difference = 0.9419
half height, stress: 4.46 to 51.51 ms
half height, recovery: 0.227 to 2.626 s
gate 100 nm x 50 nm, oxide 2.2 nm, trap depth 0.5 nm
relative permittivity 3.9, temperature 398 K
step, charge at channel = 2.042 mV
step height eta = 1.578 mV
peak height = 1.066 mV per square decade
peak volume = 1.486 mV
numerical volume / formula = 0.99980
width with 0.2 decade time steps = 1.072 decades
width with 0.5 decade time steps = 1.123 decades
width with 1.0 decade time steps = 1.318 decades
width, two equal steps via neutral state = 0.737 decades
width, steps 1:10 in rate via neutral state = 1.006 decades
activation energy = 0.6 eV
shift of log10 tau for 1 K = 0.0190 decades
other traps 5 mV: field 0.0227 MV/cm
field slope = 1 decade per MV/cm
shift of log10 tau from field = 0.0227 decades
combined rms smear = 0.0296 decades
width with this smear = 1.0649 decades
peak loss by 1 ms delay = 0.102 %
memory after 10 s rest = 3.7e-05
cell signal, half-decade steps = 0.1514
simulated cell signal = 0.1529
cell variance for one repeat = 0.3868
simulated cell variance = 0.3880
relative noise, 100 repeats = 41 %
repeats for 10 % noise = 1688
stress times in the series = 9, 0.1 to 1000 ms
duration of that series = 42.9 h
accumulated stress = 41 min
oxide voltage 1.5 V, field 6.82 MV/cm
field / rough breakdown field of 12 MV/cm = 0.57
leakage 1 A/cm2 through 10000 ohm: 0.50 uV
steps above 3 x mean, exponential law = 5.0 %
no test failed
```
